# Full spin polarisation of a two-valley silicon inversion layer: verification in Python

```python
"""Full spin polarisation of a two-valley silicon inversion layer.

Result under test: noninteracting electrons of sheet density n, in-plane
mass m and g-factor g, in two equal valleys at T = 0, are fully spin
polarised by a parallel field B_p = pi hbar^2 n / (g mu_B m).
Below it the polarisation is B/B_p.
Working units: meV, nm, tesla, kelvin. Masses are in free-electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, expit, j1

# Inputs
density_cm2 = 1.0e11
mass = 0.19
mass_normal = 0.916
g_factor = 2.0
valley_splitting = 0.2       # meV, chosen
depletion_cm2 = 1.0e11       # chosen
mobility_cm2 = 1.0e4         # cm^2/Vs, chosen
eps_si, eps_oxide = 11.7, 3.9

density = density_cm2 * 1e-14                         # nm^-2
hbar2_m0 = const.hbar**2 / const.m_e / const.e * 1e21  # meV nm^2
mu_b = const.physical_constants["Bohr magneton"][0] / const.e * 1e3
k_b = const.k / const.e * 1e3

# Derived formula
dos_one = mass / (2 * np.pi * hbar2_m0)   # one spin, one valley
energy_pol = np.pi * hbar2_m0 * density / mass
field_pol = energy_pol / (g_factor * mu_b)

# Explicit plane-wave states in a periodic square box
box = 6000.0
electrons = int(round(density * box**2))
index = np.arange(-200, 201)
nx, ny = np.meshgrid(index, index)
levels = (hbar2_m0 / (2 * mass) * (2 * np.pi / box)**2
          * (nx**2 + ny**2)).ravel()


def minority_count(field, valley_offsets):
    """Fill the lowest states and count electrons of the minority spin."""
    half = g_factor * mu_b * field / 2
    orbital = np.concatenate([levels + shift for shift in valley_offsets])
    both = np.concatenate([orbital - half, orbital + half])
    cutoff = np.partition(both, electrons - 1)[electrons - 1]
    return np.count_nonzero(orbital + half <= cutoff)


def threshold_field(valley_offsets):
    """Smallest field that leaves no minority electron, by bisection."""
    low, high = 0.0, 40.0
    for _ in range(18):
        middle = (low + high) / 2
        if minority_count(middle, valley_offsets) > 0:
            low = middle
        else:
            high = middle
    return high


field_count = threshold_field([0.0, 0.0])
assert abs(field_count / field_pol - 1) < 4e-3  # finite-box counting error

fractions = (0.25, 0.5, 0.75)
polarisation_count = []
for fraction in fractions:
    minority = minority_count(fraction * field_pol, [0.0, 0.0])
    polarisation_count.append(1 - 2 * minority / electrons)
    assert abs(polarisation_count[-1] - fraction) < 5e-3

# Density of states from the number of box states below an energy
dos_count = np.count_nonzero(levels <= energy_pol) / box**2 / energy_pol
assert abs(dos_count / dos_one - 1) < 4e-3

# Valley splitting, and the limit of a single occupied valley
field_split = (energy_pol + valley_splitting / 2) / (g_factor * mu_b)
field_split_count = threshold_field([0.0, valley_splitting])
assert abs(field_split_count / field_split - 1) < 4e-3
field_one_valley = threshold_field([0.0, 5.0])
assert abs(field_one_valley / (2 * field_pol) - 1) < 4e-3


def thermal_polarisation(temperature):
    """Polarisation at field_pol from Fermi sums over the box states."""
    kt = k_b * temperature

    def populations(chemical):
        majority = 2 * expit((chemical - levels) / kt).sum()
        minority = 2 * expit((chemical - levels - energy_pol) / kt).sum()
        return majority, minority

    chemical = brentq(lambda c: sum(populations(c)) - electrons, -5.0, 5.0)
    majority, minority = populations(chemical)
    return (majority - minority) / electrons


temperatures = (0.1, 1.0, 4.2)
thermal = [thermal_polarisation(t) for t in temperatures]
golden_log = np.log((1 + np.sqrt(5)) / 2)
thermal_law = [1 - 2 * golden_log * k_b * t / energy_pol
               for t in temperatures]
assert abs(thermal[0] - thermal_law[0]) < 3e-3
assert abs(thermal[1] - thermal_law[1]) < 3e-3

# Interactions: strictly two-dimensional layer at the Si/SiO2 interface
eps_mean = (eps_si + eps_oxide) / 2
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_mean) * 1e12  # meV nm
bohr = hbar2_m0 / (mass * coulomb)
r_s = 1 / (np.sqrt(np.pi * density) * bohr)


def exchange_per_electron(components):
    k_fermi = np.sqrt(4 * np.pi * density / components)
    return -4 / (3 * np.pi) * k_fermi * coulomb


def exchange_from_hole(components):
    """Coulomb energy of the exchange hole, integrated over distance."""
    part = density / components
    k_fermi = np.sqrt(4 * np.pi * part)
    integral = quad(lambda x: (2 * j1(x) / x)**2, 1e-9, 200, limit=1000)[0]
    return -part / 2 * 2 * np.pi * coulomb * integral / k_fermi


for components in (2, 4):
    ratio = exchange_from_hole(components) / exchange_per_electron(components)
    assert abs(ratio - 1) < 1e-4  # integral is cut at a finite distance
exchange_gain = exchange_per_electron(4) - exchange_per_electron(2)
kinetic_cost = energy_pol / 2 - energy_pol / 4

# Disorder: level width from the transport scattering time
scatter_time = mobility_cm2 * 1e-4 * mass * const.m_e / const.e
level_width = const.hbar / scatter_time / const.e * 1e3

# Thickness: triangular well, hard wall at the oxide
sheet = (depletion_cm2 + density_cm2 / 2) * 1e4
well_field = const.e * sheet / (eps_si * const.epsilon_0)  # V/m
slope = well_field * 1e-6                                  # meV/nm
step = 0.1
z = step * np.arange(1, 501)
hop = hbar2_m0 / (2 * mass_normal * step**2)
off_diagonal = -hop * np.ones(len(z) - 1)
inverse_l2 = const.e * field_pol / const.hbar * 1e-18      # nm^-2


def well_diagonal(k, inv_l2):
    return (2 * hop + slope * z
            + hbar2_m0 / (2 * mass) * (k + inv_l2 * z)**2)


def lowest_energy(k):
    return eigh_tridiagonal(well_diagonal(k, inverse_l2), off_diagonal,
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


zero_field, zero_states = eigh_tridiagonal(well_diagonal(0.0, 0.0),
                                          off_diagonal)
mean_depth = np.sum(zero_states[:, 0]**2 * z)
airy = -ai_zeros(2)[0]


def airy_scale(normal_mass):
    return (hbar2_m0 / (2 * normal_mass))**(1 / 3) * slope**(2 / 3)


subband_gap = (airy[1] - airy[0]) * airy_scale(mass_normal)
assert abs((zero_field[1] - zero_field[0]) / subband_gap - 1) < 2e-3
other_valley_gap = airy[0] * (airy_scale(mass) - airy_scale(mass_normal))
assert min(subband_gap, other_valley_gap) > energy_pol

k_guess = -inverse_l2 * mean_depth
k_min = minimize_scalar(lowest_energy, bounds=(k_guess - 0.1, k_guess + 0.1),
                        method="bounded", options={"xatol": 1e-7}).x
dk = 0.02
curvature = (lowest_energy(k_min + dk) - 2 * lowest_energy(k_min)
             + lowest_energy(k_min - dk)) / dk**2
energies, states = eigh_tridiagonal(well_diagonal(k_min, inverse_l2),
                                   off_diagonal)
velocity = hbar2_m0 / mass * (k_min + inverse_l2 * z)
coupling = states[:, 1:].T @ (velocity * states[:, 0])
curvature_sum = hbar2_m0 / mass - 2 * np.sum(
    coupling**2 / (energies[1:] - energies[0]))
assert abs(curvature / curvature_sum - 1) < 2e-3
mass_across = hbar2_m0 / curvature
mass_dos = np.sqrt(mass * mass_across)
assert mass_across > mass
field_thick = field_pol * mass / mass_dos

# Report
print(f"Sheet density: {density_cm2:.2e} cm^-2")
print(f"In-plane mass: {mass:.3f} m0; g-factor: {g_factor:.1f}")
print(f"hbar^2/m0: {hbar2_m0:.3f} meV nm^2")
print(f"Bohr magneton: {mu_b:.6f} meV/T")
print(f"DOS, one spin and valley: {dos_one * 1e14:.4e} cm^-2 meV^-1")
print(f"DOS, one spin, two valleys: {2*dos_one*1e14:.4e} cm^-2 meV^-1")
print(f"Fermi energy, unpolarised: {energy_pol / 2:.4f} meV")
print(f"Fermi energy, fully polarised: {energy_pol:.4f} meV")
print(f"Polarising field, formula: {field_pol:.3f} T")
print(f"Polarising field, state count: {field_count:.3f} T")
print(f"Electrons in the counting box: {electrons:d}")
print(f"Side of the counting box: {box / 1000:.1f} um")
for fraction, value in zip(fractions, polarisation_count):
    print(f"Counted polarisation at {fraction:.2f} B_p: {value:.4f}")
print(f"Wrong answer, unpolarised Fermi energy: {field_pol / 2:.2f} T")
print(f"Wrong answer, one valley: {2 * field_pol:.2f} T")
print(f"One-valley field, state count: {field_one_valley:.2f} T")
print(f"Chosen valley splitting: {valley_splitting:.2f} meV")
print(f"Field with splitting, formula: {field_split:.2f} T")
print(f"Field with splitting, state count: {field_split_count:.2f} T")
for t, value, law in zip(temperatures, thermal, thermal_law):
    print(f"At B_p, {t:.1f} K: kT = {k_b * t:.4f} meV, "
          f"P = {value:.4f}, low-T law {law:.4f}")
print(f"Mean relative permittivity: {eps_mean:.2f}")
print(f"Effective Bohr radius: {bohr:.3f} nm")
print(f"Interaction parameter r_s: {r_s:.2f}")
print(f"Kinetic cost of polarising: {kinetic_cost:.3f} meV per electron")
print(f"Exchange gain (2D): {exchange_gain:.3f} meV per electron")
print(f"Chosen mobility: {mobility_cm2:.1e} cm^2/Vs")
print(f"Scattering time: {scatter_time * 1e12:.3f} ps")
print(f"Level width hbar/tau: {level_width:.3f} meV")
print(f"Chosen depletion density: {depletion_cm2:.1e} cm^-2")
print(f"Field in the well: {well_field * 1e-8:.4f} MV/cm")
print(f"Mean depth of the layer: {mean_depth:.2f} nm")
print(f"Magnetic length at B_p: {1 / np.sqrt(inverse_l2):.2f} nm")
print(f"Gap to next subband: {subband_gap:.2f} meV")
print(f"Gap to the other four valleys: {other_valley_gap:.2f} meV")
print(f"Mass across the field at B_p: {mass_across:.4f} m0")
print(f"Density-of-states mass at B_p: {mass_dos:.4f} m0")
print(f"Field with this mass, first estimate: {field_thick:.2f} T")
print("verified")
```

Printed output:

```
Sheet density: 1.00e+11 cm^-2
In-plane mass: 0.190 m0; g-factor: 2.0
hbar^2/m0: 76.200 meV nm^2
Bohr magneton: 0.057884 meV/T
DOS, one spin and valley: 3.9684e+10 cm^-2 meV^-1
DOS, one spin, two valleys: 7.9369e+10 cm^-2 meV^-1
Fermi energy, unpolarised: 0.6300 meV
Fermi energy, fully polarised: 1.2599 meV
Polarising field, formula: 10.883 T
Polarising field, state count: 10.882 T
Electrons in the counting box: 36000
Side of the counting box: 6.0 um
Counted polarisation at 0.25 B_p: 0.2488
Counted polarisation at 0.50 B_p: 0.5008
Counted polarisation at 0.75 B_p: 0.7510
Wrong answer, unpolarised Fermi energy: 5.44 T
Wrong answer, one valley: 21.77 T
One-valley field, state count: 21.76 T
Chosen valley splitting: 0.20 meV
Field with splitting, formula: 11.75 T
Field with splitting, state count: 11.75 T
At B_p, 0.1 K: kT = 0.0086 meV, P = 0.9934, low-T law 0.9934
At B_p, 1.0 K: kT = 0.0862 meV, P = 0.9342, low-T law 0.9342
At B_p, 4.2 K: kT = 0.3619 meV, P = 0.7315, low-T law 0.7235
Mean relative permittivity: 7.80
Effective Bohr radius: 2.172 nm
Interaction parameter r_s: 8.21
Kinetic cost of polarising: 0.315 meV per electron
Exchange gain (2D): 1.819 meV per electron
Chosen mobility: 1.0e+04 cm^2/Vs
Scattering time: 1.080 ps
Level width hbar/tau: 0.609 meV
Chosen depletion density: 1.0e+11 cm^-2
Field in the well: 0.0232 MV/cm
Mean depth of the layer: 4.08 nm
Magnetic length at B_p: 7.78 nm
Gap to next subband: 10.62 meV
Gap to the other four valleys: 9.79 meV
Mass across the field at B_p: 0.2015 m0
Density-of-states mass at B_p: 0.1957 m0
Field with this mass, first estimate: 10.57 T
verified
```
